Hafnium–silicon–oxygen phase diagrams at fixed oxygen potential by linear programming

**Definitions and conventions**

A solid phase j contains h_j hafnium, s_j silicon and o_j oxygen atoms per formula unit. Hafnium and silicon are together called the metals, and every listed phase contains at least one metal atom. The hafnium fraction of the metals is x. Energies are in hartree, and k is Boltzmann's constant.

G_j is the formation free energy per formula unit. It is measured from solid Hf, solid Si and half an O₂ molecule at rest in its vibrational ground state, so that G(Hf) = G(Si) = 0. The oxygen chemical potential μ_O, per atom, has the same oxygen zero. The diagram covers −0.25 ≤ μ_O ≤ 0, and the linear programs for the windows include these two limits.

The phases are bulk compounds of fixed composition. Interface energy, strain, kinetics, SiO vapour and oxygen dissolved in hafnium are left out. The result is the equilibrium of the listed compounds; a missing compound can change it.

**The minimisation**

The solid exchanges oxygen with a reservoir but keeps its metals. At fixed temperature and pressure the free energy of solid and reservoir together is then lowest when G_solid − μ_O N_O is lowest. Let w_j be the formula units of phase j per metal atom. The problem is

ω(x, μ_O) = min Σ w_j (G_j − μ_O o_j), (1)

Σ w_j h_j = x, Σ w_j s_j = 1 − x, w_j ≥ 0. (2)

Formation energies may replace total free energies. The metal references add x g_Hf + (1 − x) g_Si, which the constraints fix, and the oxygen reference cancels between G_j and μ_O o_j.

Adding the two constraints gives Σ w_j (h_j + s_j) = 1, so the weights are bounded and a minimum exists. Some minimum has at most two phases. Suppose three weights are positive. Their vectors (h_j, s_j) lie in a plane, so numbers d_j, not all zero, exist with Σ d_j h_j = Σ d_j s_j = 0. Changing w_j by t d_j keeps the constraints for small t of either sign. The objective is linear in t, so at a minimum its slope vanishes. Since Σ d_j (h_j + s_j) = 0, some d_j are negative, and t can grow at no cost until a weight reaches zero.

With metal fractions f_j = w_j (h_j + s_j) and

x_j = h_j/(h_j + s_j), φ_j = (G_j − μ_O o_j)/(h_j + s_j), (3)

the problem is to minimise Σ f_j φ_j with Σ f_j = 1 and Σ f_j x_j = x. Its solution is the lower convex hull of the points (x_j, φ_j).

The link to a closed system is direct. Let g(x, N) be the lowest free energy of the solids at oxygen content N per metal atom. Minimising first at fixed N and then over N covers all allowed weights, so

ω(x, μ_O) = min over N of [g(x, N) − μ_O N]. (4)

**Metal potentials and oxygen content**

Let the hull at x have the supporting line a + b x. Define μ_Si = a and μ_Hf = a + b. No point lies below the line, so φ_j ≥ a + b x_j. Multiplying by h_j + s_j gives, for every phase,

h_j μ_Hf + s_j μ_Si + o_j μ_O ≤ G_j. (5)

Phases present at equilibrium lie on the line and satisfy (5) as an equality. Conversely, multiply (5) by any allowed w_j and sum:

x μ_Hf + (1 − x) μ_Si ≤ Σ w_j (G_j − μ_O o_j). (6)

The left side is thus a lower bound on every mixture, and the supporting line attains it. This is the duality of the linear program: its multipliers are the metal chemical potentials.

The slope of the hull gives ∂ω/∂x = μ_Hf − μ_Si away from kinks. Where the equilibrium mixture is unique, it stays the same under a small change of μ_O, and (1) gives ∂ω/∂μ_O = −N_O.

The oxygen content cannot fall as μ_O rises. Let N₁ and N₂ belong to optimal mixtures at μ₁ and μ₂, with equal x. Using each mixture as a trial at the other potential gives

ω(μ₂) ≤ ω(μ₁) − (μ₂ − μ₁)N₁,
ω(μ₁) ≤ ω(μ₂) + (μ₂ − μ₁)N₂.

Their sum is (μ₂ − μ₁)(N₂ − N₁) ≥ 0.

**The diagram without a grid**

A chosen set of phases can coexist at μ_O if some μ_Hf and μ_Si satisfy (5) for all phases, with equality for the chosen ones. By (6), any mixture of the chosen phases is then optimal. Treating μ_O as a third unknown gives the algorithm:

1. For each phase, minimise and maximise μ_O under (5), with equality for that phase. An infeasible problem means that the phase is absent.
2. Repeat for each pair, with two equalities.
3. Sort the ends of the pair windows. These values of μ_O are the horizontal lines of the diagram in the (x, μ_O) plane.
4. Between two lines, draw vertical boundaries at the x_j of the stable phases. Neighbouring phases coexist in the field between them.

Each window is a single interval. If two sets of potentials satisfy the linear conditions, so does every weighted average of them, and its μ_O takes every value in between. A phase that leaves the whole diagram as μ_O rises therefore does not return. At one fixed x it can leave the mixture and return, if a compound of intermediate x is stable over a limited range of μ_O in between.

Eleven phases form 55 pairs, hence at most 110 small linear programs for the contacts. Two phases may also meet at a single μ_O. This is the rule for phases of equal metal fraction, whose two equalities fix μ_O; in the model below, Si and SiO₂ meet only at −0.165 hartree, and Hf and HfO₂ only at −0.210 hartree. For phases of different x, a single point inside the range needs four phases on one supporting line. Intervals narrower than 10⁻⁵ hartree are treated as such points, so a real field narrower than this would be missed.

**When hafnia can touch silicon**

For HfO₂ in equilibrium with Si, the two equalities give

μ_Si = 0, μ_Hf = G(HfO₂) − 2μ_O.

Inserting them in (5) for a competitor k gives h_k G(HfO₂) − 2h_k μ_O + o_k μ_O ≤ G_k, or

(o_k − 2h_k) μ_O ≤ G_k − h_k G(HfO₂). (7)

The factor o_k − 2h_k is the number of oxygen atoms taken up when k forms from HfO₂ and Si. If it is positive, division gives an upper bound on μ_O. If it is negative, division reverses the inequality and gives a lower bound. If it is zero, (7) is a condition on energies alone.

For the silicate and the disilicide the bounds are

μ_O ≤ μ_high = [G(HfSiO₄) − G(HfO₂)]/2,
μ_O ≥ μ_low = [G(HfO₂) − G(HfSi₂)]/2.

If these are the tightest bounds, the width of the window is

μ_high − μ_low = ΔG/2, (8)
ΔG = G(HfSiO₄) + G(HfSi₂) − 2G(HfO₂).

This ΔG belongs to the oxygen-conserving reaction

2HfO₂ + 3Si → HfSiO₄ + HfSi₂.

If ΔG is negative, the contact is unstable at every μ_O. A positive ΔG is not sufficient by itself, because another competitor may close the window.

**A model diagram**

The following free energies are round model parameters, neither measured nor computed, and are held constant with temperature. The compound names fix the stoichiometry on which the competition depends.

Hf₂Si −0.065, Hf₃Si₂ −0.120, Hf₅Si₄ −0.225,
HfSi −0.050, HfSi₂ −0.070, SiO −0.160,
SiO₂ −0.330, HfO₂ −0.420, HfSiO₄ −0.760.

From (7), the disilicide requires −2μ_O ≤ −0.070 + 0.420 = 0.350, so μ_O ≥ −0.175. The silicate requires 2μ_O ≤ −0.760 + 0.420 = −0.340, so μ_O ≤ −0.170. The next lower bound comes from HfSi: −2μ_O ≤ 0.370, or μ_O ≥ −0.185. The next upper bound comes from SiO₂: 2μ_O ≤ −0.330, or μ_O ≤ −0.165. The first two bounds are the tightest. The window is 0.005 hartree (0.136 eV) wide, which is half of ΔG = −0.830 + 0.840 = 0.010 hartree.

As μ_O rises, the phases between silicon and hafnia change as follows:

−0.195 to −0.175: Si, HfSi₂, HfO₂
−0.175 to −0.170: Si, HfO₂
−0.170 to −0.165: Si, HfSiO₄, HfO₂
above −0.165: SiO₂, HfSiO₄, HfO₂

Below −0.195 hartree further silicides enter, and below −0.210 hartree hafnia itself is reduced to Hf. If μ_O is uniform through a stack and each interface is in local equilibrium, each row gives the order of the layers. Under these two conditions, a silicide interlayer marks too little oxygen, and a silicate interlayer too much, for a bare contact. In a real stack, either layer may instead remain from deposition or from an incomplete reaction, so its presence alone does not fix μ_O. In the last row silicon is no longer an equilibrium phase; a substrate that remains does so for kinetic reasons.

Solid SiO has no window. An equal mixture of Si and SiO₂ has the same oxygen content and the grand potential −0.165 − μ_O per silicon atom, below the value −0.160 − μ_O of SiO. At least one of Si and SiO₂ is no higher than their average, so SiO loses at every μ_O.

At fixed x = 0.2 the same sequence appears as a change of mixture. At μ_O = −0.172, the solution is 0.2 HfO₂ + 0.8 Si, with

ω = 0.2(−0.420 + 2 × 0.172) = −0.0152.

At μ_O = −0.168 this mixture would have ω = 0.2(−0.420 + 0.336) = −0.0168. The mixture 0.2 HfSiO₄ + 0.6 Si has 0.2(−0.760 + 0.672) = −0.0176 and replaces it. At μ_O = −0.160 the remaining silicon is oxidised too:

ω = 0.6(−0.330 + 0.320) + 0.2(−0.760 + 0.640) = −0.030.

The potentials there are μ_Hf = −0.110 and μ_Si = −0.010, and 0.2 μ_Hf + 0.8 μ_Si = −0.030 confirms the duality. From μ_O = −0.180, where the mixture is HfSi₂ and Si, through these three values, the oxygen content per metal atom rises from 0 to 0.4, 0.8 and 2.0.

**Errors in the free energies**

Suppose that each G_j has an error of at most ε. For fixed weights, the objective changes by at most ε Σ w_j. Since h_j + s_j ≥ 1, constraint (2) gives Σ w_j ≤ 1. The old optimal mixture is a trial for the new problem, and the new one for the old, so

|δω| ≤ ε. (9)

The grand potential is therefore well conditioned. The identity of the phases need not be, because it depends on small differences. From (8),

δ(width) = [δG(HfSiO₄) + δG(HfSi₂) − 2δG(HfO₂)]/2. (10)

In the worst case this is 2ε in magnitude. For independent errors of standard deviation σ, it has standard deviation σ√(1 + 1 + 4)/2 ≈ 1.2σ.

Errors of the compounds below ΔG/4 = 0.0025 hartree (0.068 eV) per formula unit therefore cannot close this model window through the silicate and disilicide. Nor can the other listed phases close it. By (7), each bound moves by at most ε(1 + h_k)/|o_k − 2h_k|, which does not exceed ε for any of them. The gap from the HfSi bound to μ_high is 0.015 hartree, that from μ_low to the SiO₂ bound is 0.010 hartree, and the remaining bounds lie further out. All these gaps exceed 2ε.

If only G(HfO₂) varies, the contact is lost when 2G(HfO₂) > −0.830, that is, above −0.415 hartree. Take G(HfO₂) = −0.410, a change of 0.010 hartree. Then ΔG = −0.010, and HfSi₂ can coexist with HfSiO₄ instead. Their equalities are

μ_Hf + 2μ_Si = −0.070,
μ_Hf + μ_Si + 4μ_O = −0.760.

Subtraction gives μ_Si = 0.690 + 4μ_O, and then μ_Hf = −1.450 − 8μ_O. Elemental silicon requires μ_Si ≤ 0, so μ_O ≤ −0.1725. Hafnia requires μ_Hf + 2μ_O ≤ −0.410, so −6μ_O ≤ 1.040 and μ_O ≥ −0.1733. These are the ends that the linear programs return. A 2.4 per cent change of one formation energy has replaced one contact by another.

An error in the oxygen reference acts differently. If the energy assigned to half an O₂ molecule rises by δ, each G_j falls by o_j δ. Condition (5) keeps its form when μ_O is also lowered by δ. All lines shift together, and the widths between two transition lines do not change. Only windows cut off at the limits −0.25 and 0 gain or lose δ.

A missing compound adds an inequality to (5). This can shrink or remove the windows already found, but cannot widen them.

Temperature enters through the solids as well. At 1200 K, kT = 0.0038 hartree. If the exchange reaction had ΔG = 0.010 hartree before its entropy was counted, an entropy gain of 0.010/0.0038 ≈ 2.6 k per reaction would close the window. Constant G_j are therefore a model choice, and a real calculation needs the vibrational free energies of the solids.

**From chemical potential to pressure**

For N ideal-gas molecules in volume V, the potential per molecule is −kT ln[V z_int/(Nλ³)]. With V/N = kT/p, and half of this potential for each atom,

μ_O = ½ kT ln[pλ³/(kT z_int)]. (11)

Here λ = √(2π/(m kT)) in atomic units, with m the molecular mass, and z_int = 3 z_rot z_vib. The factor 3 counts the spin states of the triplet, whose small splitting is neglected. For two spin-zero oxygen nuclei, exchange symmetry leaves only odd rotational levels in the electronic ground state. At high temperature this halves the rotational sum, so z_rot = kT/(2B), with B the rotational constant. The harmonic vibration, counted from its ground state, gives z_vib = 1/(1 − exp(−Ω/kT)), with Ω the vibrational quantum.

Unrestricted PBE in the cc-pVDZ basis gives a bond length of 2.311 bohr and Ω = 0.0071 hartree. At 1200 K and 1 bar, (11) gives μ_O = −0.0498 hartree. Explicit sums over box, rotor and oscillator levels agree within 5 × 10⁻⁶ hartree.

The molecular data matter little here. Since B varies as the inverse square of the bond length d, δμ_O = −kT δd/d, and a 1 per cent error in d changes μ_O by 4 × 10⁻⁵ hartree. This is under 1 per cent of the width of the contact window. For the vibration, (11) gives δμ_O = ½ δΩ/(exp(Ω/kT) − 1), so a 1 per cent error in Ω changes μ_O by less than 10⁻⁵ hartree.

Subtracting (11) at p₀ = 1 bar from (11) at p gives

p = p₀ exp{2[μ_O − μ_O(p₀)]/kT}. (12)

At the silicate edge the exponent is 2(−0.1700 + 0.0498)/0.0038 ≈ −63, and the pressure is about 3 × 10⁻²⁸ bar. The disilicide edge lies at about 2.5 × 10⁻²⁹ bar and the Si/SiO₂ edge at about 5 × 10⁻²⁷ bar. These are model values. An error of 0.001 hartree in a transition potential multiplies its pressure by exp(0.002/0.0038) ≈ 1.7 or divides it by the same factor.

Such pressures are a measure of chemical potential: at 1200 K even the largest of the three means less than one O₂ molecule per cubic metre. O₂ is then a minority species: with a dissociation energy of 5.1 eV, O atoms number about 10⁴ per cubic metre at that potential. Even at 10⁻⁹ bar, μ_O = −0.089 hartree, far inside the field of SiO₂, HfSiO₄ and HfO₂. In this model, a bare contact at 1200 K is thus not in equilibrium with such a gas. It can be in local equilibrium if slow transport isolates it from the gas and the adjoining solids hold μ_O within the window. Here the omission of SiO vapour matters. For real silicon and silica at 1200 K, tabulated data give an SiO pressure of the order of 10⁻⁶ bar, far above 10⁻⁹ bar, so exposed silicon under such a gas loses SiO instead of growing SiO₂. The diagram applies only where this loss is blocked.

**Numerical control**

Several routes test the linear programs. Enumeration of all one- and two-phase mixtures reproduces ω within 10⁻⁷ hartree at 60 random points. Finite differences reproduce the difference μ_Hf − μ_Si and the oxygen content at four values of μ_O. A geometric hull gives the same stable phases and contacts at 800 random values of μ_O. Formula (7) agrees with the linear programs for 40 randomly changed sets of energies, of which 28 retain the HfO₂–Si contact and 12 lose it. These tests control the algorithm; they say nothing about the accuracy of the G_j or the completeness of the compound list. The full diagram is in the numerical output.

Computed results

```
Model formation free energies (hartree per formula unit):
  Hf      0.000
  Hf2Si   -0.065
  Hf3Si2  -0.120
  Hf5Si4  -0.225
  HfSi    -0.050
  HfSi2   -0.070
  Si      0.000
  SiO     -0.160
  SiO2    -0.330
  HfO2    -0.420
  HfSiO4  -0.760
Diagram: mu_O range (hartree), stable phases from Si to Hf
  -0.2500 to -0.2100: Si, HfSi2, HfSi, Hf5Si4, Hf3Si2, Hf2Si, Hf
  -0.2100 to -0.2050: Si, HfSi2, HfSi, Hf5Si4, Hf3Si2, Hf2Si, HfO2
  -0.2050 to -0.2025: Si, HfSi2, HfSi, Hf5Si4, Hf3Si2, HfO2
  -0.2025 to -0.1975: Si, HfSi2, HfSi, Hf5Si4, HfO2
  -0.1975 to -0.1950: Si, HfSi2, HfSi, HfO2
  -0.1950 to -0.1750: Si, HfSi2, HfO2
  -0.1750 to -0.1700: Si, HfO2
  -0.1700 to -0.1650: Si, HfSiO4, HfO2
  -0.1650 to 0.0000: SiO2, HfSiO4, HfO2
Equilibrium at x = 0.2 (formula units per metal atom):
  mu_O -0.180 hartree: 0.200 HfSi2 + 0.400 Si
    omega -0.01400, mu_Hf -0.0700, mu_Si -0.0000 hartree; O per metal 0.000
  mu_O -0.172 hartree: 0.800 Si + 0.200 HfO2
    omega -0.01520, mu_Hf -0.0760, mu_Si -0.0000 hartree; O per metal 0.400
  mu_O -0.168 hartree: 0.600 Si + 0.200 HfSiO4
    omega -0.01760, mu_Hf -0.0880, mu_Si -0.0000 hartree; O per metal 0.800
  mu_O -0.160 hartree: 0.600 SiO2 + 0.200 HfSiO4
    omega -0.03000, mu_Hf -0.1100, mu_Si -0.0100 hartree; O per metal 2.000
HfO2|Si window: -0.1750 to -0.1700 hartree
  the same in eV: -4.762 to -4.626 eV
  width: 0.0050 hartree = 0.136 eV
Exchange reaction free energy: 0.0100 hartree
Contact lost when G(HfO2) rises above -0.4150 hartree
With G(HfO2) = -0.410 hartree, HfSi2|HfSiO4 window: -0.17333 to -0.17250 hartree
Random energy sets: contact present 28, absent 12 (count)
O2 PBE/cc-pVDZ bond: 2.311 bohr; frequency: 0.00712 hartree
Temperature: 1200 K; kT: 0.003800 hartree
mu_O at 1 bar: formula -0.04983, level sums -0.04984 hartree
O2 pressure at HfSi2/HfO2+Si: 2.5e-29 bar
O2 pressure at HfO2+Si/HfSiO4: 3.4e-28 bar
O2 pressure at Si/SiO2: 4.8e-27 bar
mu_O at 1e-9 bar: -0.0892 hartree; stable: SiO2, HfSiO4, HfO2
```
